**Roughness-limited mobility in a hard-wall quantum well**

For one rough wall, one occupied subband and no screening, the zero-temperature mobility is μ = (e/ħ)L⁶/(π⁵Δ²Λ²G), with G = exp(−a)[I₀(a) − I₁(a)] and a = k_F²Λ²/2. Here L is the mean thickness, Δ the rms wall height, Λ the correlation length, k_F the Fermi wavevector, and I₀ and I₁ are modified Bessel functions. The program diagonalizes corrugated hard-wall channels and asserts that their gaps agree with the first-order matrix element for one and two rough walls. It also asserts the roughness spectrum, the angular integral, the Boltzmann solution, the screening form factor, the hard-wall limit of the finite well and the cancellation of nonparabolicity in the model used. An explicit sum over final states gives 0.9999 of the formula's mobility and an exponent of 5.9998 between 6 and 10 nm. For rough GaAs/AlAs values at L = 8 nm the ideal mobility is about 9000 cm²/Vs. A finite barrier and thickness-dependent screening raise the estimate to about 85000 cm²/Vs and lower the local exponent to about 4.5.

## Numerical check

```python
# RESULT UNDER TEST: roughness-limited mobility in a hard-wall quantum well,
#   mobility = (e/hbar) L^6 / (pi^5 D^2 C^2 G),  G = exp(-a)[I0(a)-I1(a)],
#   a = (k C)^2 / 2, for one rough wall, one subband and no screening.
# L: mean well thickness; D: rms wall height; C: correlation length of the
# height autocorrelation D^2 exp(-r^2/C^2); k: Fermi wavevector.
# I0, I1: modified Bessel functions. Lengths are in nm and energies in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import ive, j0

pi = np.pi
HBAR = const.hbar / const.e                              # eV s
H2M = const.hbar**2 / (const.m_e * const.e) * 1e18       # hbar^2/m_e, eV nm^2
KB = const.k / const.e                                   # eV/K
BOHR = const.physical_constants["Bohr radius"][0] * 1e9  # nm

# Rough typical values for GaAs between AlAs barriers
mass, barrier_mass = 0.067, 0.15
thickness, rms, corr = 8.0, 0.3, 6.0
density = 5e11 * 1e-14                                   # nm^-2
permittivity, barrier, x_valley = 12.9, 1.0, 0.2
nonparabolicity, temperature = 0.6, 4.2                  # 1/eV, K
kf = np.sqrt(2 * pi * density)
fermi = H2M * kf**2 / (2 * mass)
q_tf = 2 * mass / (permittivity * BOHR)


def spectrum(q):
    return pi * rms**2 * corr**2 * np.exp(-(q * corr)**2 / 4)


def angular_factor(k):
    a = (k * corr)**2 / 2
    return ive(0, a) - ive(1, a)


def ideal_mobility(L, k=kf):
    """Derived formula, in cm^2/Vs."""
    area_nm2 = L**6 / (pi**5 * rms**2 * corr**2 * angular_factor(k))
    return area_nm2 * 1e-14 / HBAR


def hard_slope(L):
    return H2M * pi**2 / (mass * L**3)


def mobility_from_rate(rate):
    return const.e / (mass * const.m_e * rate) * 1e4


def channel_gap(L, height, q, phase=None):
    """Zone-boundary gap of a corrugated hard-wall channel, in hbar^2/m.
    The top wall is L + height*cos(qx); the bottom wall is flat, or is
    height*cos(qx + phase). Galerkin diagonalization in the true domain."""
    nx = 40
    x = np.arange(nx) * 2 * pi / (q * nx)
    nodes, weights = np.polynomial.legendre.leggauss(26)
    X, U = np.meshgrid(x, (nodes + 1) / 2, indexing="ij")
    W = np.broadcast_to(weights / 2, X.shape)
    bottom = 0 * X if phase is None else height * np.cos(q * X + phase)
    dbottom = 0 * X if phase is None else -height * q * np.sin(q * X + phase)
    gapwidth = L + height * np.cos(q * X) - bottom
    dgapwidth = -height * q * np.sin(q * X) - dbottom
    ux = -(dbottom + U * dgapwidth) / gapwidth
    val, dx, dz = [], [], []
    for n in range(1, 6):
        for m in range(-4, 4):
            wave = np.exp(1j * (m + 0.5) * q * X)
            s = np.sin(n * pi * U) * wave
            c = n * pi * np.cos(n * pi * U) * wave
            val.append(s.ravel())
            dx.append((c * ux + 1j * (m + 0.5) * q * s).ravel())
            dz.append((c / gapwidth).ravel())
    val, dx, dz = np.array(val), np.array(dx), np.array(dz)
    w = (W * gapwidth).ravel() / nx
    overlap = (val.conj() * w) @ val.T
    kinetic = 0.5 * ((dx.conj() * w) @ dx.T + (dz.conj() * w) @ dz.T)
    levels = eigh(kinetic, overlap, eigvals_only=True)
    return levels[1] - levels[0]


# Matrix element of a moved hard wall, from slow to fast corrugation
gap_errors = []
for q in (1.0, 3.0, 6.0):
    ratio = channel_gap(1.0, 0.005, q) / (0.005 * pi**2)
    gap_errors.append(abs(ratio - 1))
assert max(gap_errors) < 5e-3
# Two rough walls: only the thickness fluctuation scatters
wall_errors = []
for phase in (1.0, 2.2, pi):
    expected = abs(1 - np.exp(1j * phase)) * 0.005 * pi**2
    wall_errors.append(abs(channel_gap(1.0, 0.005, 2.0, phase) / expected - 1))
assert max(wall_errors) < 5e-3
same_shift = channel_gap(1.0, 0.005, 2.0, 0.0) / (0.005 * pi**2)
assert same_shift < 1e-3

# Roughness spectrum from its definition as a Fourier integral
for q in (0.05, 0.2, 0.35):
    direct = quad(lambda r: 2 * pi * r * j0(q * r) * rms**2
                  * np.exp(-(r / corr)**2), 0, 10 * corr, limit=200)[0]
    assert abs(direct / spectrum(q) - 1) < 1e-7

# Angular integral against its Bessel form
for k in (0.3 * kf, kf, 3 * kf):
    a = (k * corr)**2 / 2
    direct = quad(lambda t: (1 - np.cos(t)) * np.exp(-a * (1 - np.cos(t))),
                  0, 2 * pi, limit=200)[0]
    assert abs(direct / (2 * pi * angular_factor(k)) - 1) < 1e-7


def summed_mobility(L):
    """Explicit golden-rule sum over plane waves in a square box; the
    matrix element comes from the diagonalized channel."""
    height = 0.01
    slope = H2M / mass * channel_gap(L, height, kf) / height
    box = 4000.0
    dk = 2 * pi / box
    k0 = round(kf / dk) * dk
    grid = np.arange(-150, 151) * dk
    KX, KY = np.meshgrid(grid, grid)
    e0 = H2M * k0**2 / (2 * mass)
    energy = H2M * (KX**2 + KY**2) / (2 * mass)
    width = 0.03 * e0
    delta = np.exp(-((energy - e0) / width)**2 / 2) / (width * np.sqrt(2 * pi))
    loss = 1 - np.cos(np.arctan2(KY, KX))
    strength = slope**2 * spectrum(np.hypot(KX - k0, KY)) / box**2
    rate = 2 * pi / HBAR * np.sum(strength * loss * delta)
    return mobility_from_rate(rate), k0


sum_mu, sum_k = summed_mobility(thickness)
sum_ratio = sum_mu / ideal_mobility(thickness, sum_k)
assert abs(sum_ratio - 1) < 0.01   # finite energy broadening and wall height
sum_exponent = np.log(summed_mobility(10.0)[0] / summed_mobility(6.0)[0]) \
    / np.log(10.0 / 6.0)
assert abs(sum_exponent - 6) < 0.02

# Linearized Boltzmann equation solved on a ring of directions
count = 240
angles = np.arange(count) * 2 * pi / count
turn = angles[:, None] - angles[None, :]
transfer = mass / (2 * pi * HBAR * H2M) * hard_slope(thickness)**2 \
    * spectrum(2 * kf * np.abs(np.sin(turn / 2))) * 2 * pi / count
collision = np.diag(transfer.sum(axis=1)) - transfer
scale = transfer.sum(axis=1)[0]
response = np.linalg.lstsq(collision / scale, np.cos(angles), rcond=1e-10)[0]
tau_ring = response @ np.cos(angles) / (count / 2) / scale
ring_ratio = mobility_from_rate(1 / tau_ring) / ideal_mobility(thickness)
assert abs(ring_ratio - 1) < 1e-6


def form_factor(x):
    d = x**2 + 4 * pi**2
    return (3 * x + 8 * pi**2 / x + 32 * pi**4 * np.expm1(-x) / (x**2 * d)) / d


# Form factor against the double integral over the sine densities
node, weight = np.polynomial.legendre.leggauss(40)
node, weight = (node + 1) / 2, weight / 2
Z, V = np.meshgrid(node, node, indexing="ij")
for x in (0.3, 1.5, 5.0):
    integrand = 8 * np.sin(pi * Z)**2 * np.sin(pi * Z * V)**2 \
        * np.exp(-x * Z * (1 - V)) * Z
    assert abs(weight @ integrand @ weight / form_factor(x) - 1) < 1e-8


def screening_gain(L, thick=True):
    """Mobility with screening divided by mobility without it."""
    t = (np.arange(4000) + 0.5) * 2 * pi / 4000
    q = 2 * kf * np.sin(t / 2)
    F = form_factor(q * L) if thick else 1.0
    bare = (1 - np.cos(t)) * spectrum(q)
    return bare.sum() / (bare * (q / (q + q_tf * F))**2).sum()


def finite_level(L, V0=barrier, mb=barrier_mass):
    def match(E):
        k = np.sqrt(2 * mass * E / H2M)
        kappa = np.sqrt(2 * mb * max(V0 - E, 0) / H2M)
        return k * np.sin(k * L / 2) / mass - kappa * np.cos(k * L / 2) / mb
    top = min(V0, H2M * pi**2 / (2 * mass * L**2))
    return brentq(match, 1e-9, top, xtol=1e-14, rtol=1e-14)


def finite_slope(L, V0=barrier, mb=barrier_mass):
    h = 0.005
    return (finite_level(L - h, V0, mb) - finite_level(L + h, V0, mb)) / (2 * h)


# A very high barrier must recover the hard wall
assert abs(finite_slope(thickness, 1e5, mass) / hard_slope(thickness) - 1) < 0.01


def barrier_gain(L):
    return (hard_slope(L) / finite_slope(L))**2


def exponent(function, L):
    return np.log(function(1.01 * L) / function(L / 1.01)) / (2 * np.log(1.01))


def screened(L):
    return ideal_mobility(L) * screening_gain(L)


def with_barrier(L):
    return ideal_mobility(L) * barrier_gain(L)


def with_both(L):
    return with_barrier(L) * screening_gain(L)


def thermal_mobility(T):
    kt = KB * T
    chem = fermi + kt * np.log(-np.expm1(-fermi / kt))
    E = np.linspace(1e-7, max(chem, 0) + 40 * kt, 40001)
    w = E / np.cosh(np.clip((E - chem) / (2 * kt), -300, 300))**2
    mu = ideal_mobility(thickness, np.sqrt(2 * mass * E / H2M))
    return np.sum(w * mu) / np.sum(w)


# Nonlinear dependence of the level on slow thickness fluctuations
gx, gw = np.polynomial.hermite_e.hermegauss(20)
gw = gw / gw.sum()
level = (1 + gx * rms / thickness)**-2
nonlinear = (gw @ level**2 - (gw @ level)**2) / (4 * (rms / thickness)**2)


# Nonparabolic band: E(1 + alpha E) = hbar^2 (k^2 + pi^2/L^2) / 2m
def bent_energy(L, k):
    g = H2M * (k**2 + (pi / L)**2) / (2 * mass)
    return (np.sqrt(1 + 4 * nonparabolicity * g) - 1) / (2 * nonparabolicity)


h = 1e-4
bent_slope = (bent_energy(thickness - h, kf) - bent_energy(thickness + h, kf)) / (2 * h)
bent_velocity = (bent_energy(thickness, kf + h) - bent_energy(thickness, kf - h)) / (2 * h)
bent_mass = H2M * kf / bent_velocity
bent_ratio = (mass * hard_slope(thickness) / (bent_mass * bent_slope))**2
assert abs(bent_ratio - 1) < 1e-5

mu0 = ideal_mobility(thickness)
tau = mu0 * 1e-4 * mass * const.m_e / const.e
e1 = H2M * pi**2 / (2 * mass * thickness**2)
second_fill = brentq(lambda L: 1.5 * H2M * pi**2 / (mass * L**2) - fermi, 5, 200)

print("INPUTS (rough GaAs/AlAs values)")
print(f"well mass, barrier mass: {mass}, {barrier_mass} m_e")
print(f"thickness L: {thickness} nm")
print(f"rms height, correlation length: {rms}, {corr} nm")
print(f"density: {density * 1e14:.1e} cm^-2")
print(f"relative permittivity: {permittivity}")
print(f"barrier, X valley above GaAs edge: {barrier}, {x_valley} eV")
print(f"nonparabolicity: {nonparabolicity} 1/eV")
print(f"temperature: {temperature} K")
print("TESTS")
print(f"largest gap error, one wall: {max(gap_errors):.1e}")
print(f"largest gap error, two walls: {max(wall_errors):.1e}")
print(f"gap for equal shifts / one-wall gap: {same_shift:.1e}")
print(f"state-sum mobility / formula: {sum_ratio:.4f}")
print(f"state-sum exponent, 6 to 10 nm: {sum_exponent:.4f}")
print(f"angular Boltzmann mobility / formula: {ring_ratio:.6f}")
print("IDEAL MODEL AT L")
print(f"Fermi wavevector: {kf:.4f} nm^-1")
print(f"Fermi energy: {fermi * 1e3:.2f} meV")
print(f"ground level E1: {e1 * 1e3:.2f} meV")
print(f"|dE1/dL|: {hard_slope(thickness) * 1e3:.2f} meV/nm")
print(f"a: {(kf * corr)**2 / 2:.4f}")
print(f"G: {angular_factor(kf):.4f}")
print(f"scattering time: {tau * 1e15:.1f} fs")
print(f"mobility: {mu0:.0f} cm2/Vs = {mu0 * 1e-4:.4f} m2/Vs")
print(f"k_F times mean free path: {2 * fermi * tau / HBAR:.2f}")
print("NEGLECTED EFFECTS AT L")
print(f"finite-well level: {finite_level(thickness) * 1e3:.2f} meV")
print(f"finite-well slope: {finite_slope(thickness) * 1e3:.2f} meV/nm")
print(f"mobility factor, finite barrier: {barrier_gain(thickness):.3f}")
print(f"local exponent, finite barrier: {exponent(with_barrier, thickness):.3f}")
print(f"screening wavevector: {q_tf:.4f} nm^-1")
print(f"mobility factor, thin-sheet screening: {screening_gain(thickness, False):.3f}")
print(f"mobility factor, thick-well screening: {screening_gain(thickness):.3f}")
print(f"local exponent, thick-well screening: {exponent(screened, thickness):.3f}")
print(f"local exponent, barrier and screening: {exponent(with_both, thickness):.3f}")
print(f"level variance / linear estimate: {nonlinear:.4f}")
for T in (temperature, 77.0):
    print(f"thermal / zero-T mobility at {T} K: {thermal_mobility(T) / mu0:.4f}")
print(f"nonparabolic mass / band-edge mass: {bent_mass / mass:.4f}")
print(f"nonparabolic / parabolic mobility: {bent_ratio:.5f}")
print(f"second subband fills at L: {second_fill:.2f} nm")
margin = x_valley - finite_level(thickness) - fermi
print(f"X valley above Fermi level: {margin * 1e3:.1f} meV")
print("L (nm) | ideal | barrier+screening (cm2/Vs) | ideal k_F*path")
for L in (6.0, 8.0, 10.0, 12.0):
    path = 2 * fermi * ideal_mobility(L) * 1e-4 * mass * const.m_e / const.e / HBAR
    print(f"{L:4.1f} | {ideal_mobility(L):.0f} | {with_both(L):.0f} | {path:.2f}")
print("no test failed")
```

It prints:

```
INPUTS (rough GaAs/AlAs values)
well mass, barrier mass: 0.067, 0.15 m_e
thickness L: 8.0 nm
rms height, correlation length: 0.3, 6.0 nm
density: 5.0e+11 cm^-2
relative permittivity: 12.9
barrier, X valley above GaAs edge: 1.0, 0.2 eV
nonparabolicity: 0.6 1/eV
temperature: 4.2 K
TESTS
largest gap error, one wall: 7.3e-04
largest gap error, two walls: 1.5e-04
gap for equal shifts / one-wall gap: 5.6e-13
state-sum mobility / formula: 0.9999
state-sum exponent, 6 to 10 nm: 5.9998
angular Boltzmann mobility / formula: 1.000000
IDEAL MODEL AT L
Fermi wavevector: 0.1772 nm^-1
Fermi energy: 17.86 meV
ground level E1: 87.69 meV
|dE1/dL|: 21.92 meV/nm
a: 0.5655
G: 0.4473
scattering time: 342.1 fs
mobility: 8980 cm2/Vs = 0.8980 m2/Vs
k_F times mean free path: 18.57
NEGLECTED EFFECTS AT L
finite-well level: 53.64 meV
finite-well slope: 10.54 meV/nm
mobility factor, finite barrier: 4.323
local exponent, finite barrier: 4.740
screening wavevector: 0.1963 nm^-1
mobility factor, thin-sheet screening: 2.946
mobility factor, thick-well screening: 2.189
local exponent, thick-well screening: 5.775
local exponent, barrier and screening: 4.516
level variance / linear estimate: 1.0237
thermal / zero-T mobility at 4.2 K: 1.0013
thermal / zero-T mobility at 77.0 K: 1.4257
nonparabolic mass / band-edge mass: 1.1195
nonparabolic / parabolic mobility: 1.00000
second subband fills at L: 30.70 nm
X valley above Fermi level: 128.5 meV
L (nm) | ideal | barrier+screening (cm2/Vs) | ideal k_F*path
 6.0 | 1598 | 23994 | 3.31
 8.0 | 8980 | 84962 | 18.57
10.0 | 34257 | 237256 | 70.84
12.0 | 102292 | 564067 | 211.52
no test failed
```
